# Equal-azimuth averaging of tilted-cell flux: exponential convergence and shadow edges

## What symmetry fixes

Let $N$ equally spaced azimuths sample the flux received by one wafer point during a turn. Turning the whole set by $2\pi/N$ reproduces the same set. The sampled average, as a function of the starting azimuth $\delta$, must therefore have period $2\pi/N$, and can contain only harmonics whose order is a multiple of $N$. The true average is harmonic zero, so the error is built from harmonics $\pm N,\pm2N,\ldots$ of the flux.

To obtain the coefficients, write the flux relative to its value at the wafer centre as

$$g(\varphi)=\sum_m c_m e^{im\varphi},\qquad c_m=\frac1{2\pi}\int_0^{2\pi}g(\varphi)e^{-im\varphi}\,d\varphi ,$$

with absolutely summable $c_m$. The periodic trapezoidal rule is the plain average

$$T_N(\delta)=\frac1N\sum_{j=0}^{N-1}g\!\left(\delta+\frac{2\pi j}{N}\right)=\sum_m c_me^{im\delta}\,\frac1N\sum_{j=0}^{N-1}e^{2\pi imj/N}.$$

The inner average is 1 if $N$ divides $m$; otherwise it is a geometric sum over a full set of phases and vanishes. With $\bar g=c_0$ the true mean,

$$E_N(\delta)=T_N(\delta)-\bar g=\sum_{l\ne0}c_{lN}e^{ilN\delta}. \tag{1}$$

The quality of the rule is thus decided by how fast the harmonics of the flux decay.

Dimensions fix the rest of the form. For a small source aimed at the wafer centre, $g$ can depend on lengths only through their ratios: the path radius and the lateral cell distance, each divided by the cell-to-centre distance.

## The naive average and its failure

Put the wafer in the plane $z=0$, centred at the origin, and the orifice at $(L,0,H)$, with $R^2=L^2+H^2$. A wafer point is at $(r\cos\varphi,r\sin\varphi,0)$ with $0<r<R$, so $\varphi=0$ is nearest the cell. The ray from orifice to point and its squared length are

$$\mathbf d=(r\cos\varphi-L,\;r\sin\varphi,\;-H),\qquad d^2=R^2+r^2-2rL\cos\varphi .$$

The cell axis is $\mathbf u=(-L,0,-H)/R$. The emission and incidence cosines are

$$\cos\theta=\frac{\mathbf d\cdot\mathbf u}{d}=\frac{R^2-rL\cos\varphi}{Rd},\qquad \cos\theta_w=\frac Hd .$$

An ideal thin orifice emitting $\dot n$ atoms per second sends $(\dot n/\pi)\cos\theta$ into unit solid angle, and unit wafer area subtends $\cos\theta_w/d^2$. The flux is the product, $\dot nH(R^2-rL\cos\varphi)/(\pi Rd^4)$. At the centre $d=R$ and $r=0$, which gives $\dot nH/(\pi R^3)$. Dividing,

$$g(\varphi)=\frac{R^2(R^2-rL\cos\varphi)}{d^4}. \tag{2}$$

Take $L=120$ mm, $H=160$ mm, hence $R=200$ mm and a tilt of $36.87^\circ$, and the edge of a 100 mm wafer, $r=50$ mm. The nearest azimuth receives $g=1.462$, the farthest $0.619$. The naive average of these two is $1.041$, which makes the edge 4% thicker than the centre. The true mean is $0.961$: the edge is 4% thinner. These two azimuths give the wrong sign of the nonuniformity.

A second naive step is to assume the $1/N^2$ error of the trapezoidal rule on a general interval. Starting from the two-point error $0.0798$, a relative accuracy of $10^{-6}$ would then need $N\approx2\sqrt{0.0798/(0.961\times10^{-6})}\approx580$. Yet going from $N=2$ to $N=4$ reduces the error by a factor of 33, not 4. The harmonics explain why.

## Harmonics of the ideal flux

Set $S=R^2+r^2$ and $D=2rL$, so that $d^2=S-D\cos\varphi$. Then $rL\cos\varphi=(S-d^2)/2$, and

$$R^2-rL\cos\varphi=\frac{2R^2-R^2-r^2+d^2}{2}=\frac{R^2-r^2+d^2}{2}.$$

Inserted in (2), this separates the flux into two simple functions:

$$g=\frac{R^2}{2}\left[\frac1{d^2}+\frac{R^2-r^2}{d^4}\right]. \tag{3}$$

For $0<\rho<1$, summing two geometric series gives

$$1+2\sum_{m\ge1}\rho^m\cos m\varphi=\frac{1-\rho^2}{1+\rho^2-2\rho\cos\varphi}.$$

To match the denominator to $S-D\cos\varphi$, require $2\rho/(1+\rho^2)=D/S$. The root below one is

$$\rho=\frac{S-Q}{D}=\frac{D}{S+Q},\qquad Q=\sqrt{S^2-D^2}.$$

It exists because $S-D=H^2+(L-r)^2>0$. For this root $(1-\rho^2)/(1+\rho^2)=Q/S$, so

$$\frac1{S-D\cos\varphi}=\frac1Q\left(1+2\sum_{m\ge1}\rho^m\cos m\varphi\right).$$

The function $1/d^4$ is minus the derivative of $1/d^2$ with respect to $S$ at fixed $D$. Since $\partial Q/\partial S=S/Q$,

$$\frac{\partial\rho}{\partial S}=\frac{1-S/Q}{D}=-\frac{\rho}{Q},\qquad
-\frac{\partial}{\partial S}\frac{\rho^m}{Q}=\rho^m\left(\frac{m}{Q^2}+\frac{S}{Q^3}\right).$$

The series may be differentiated term by term because $\rho$ stays below a number less than one near the chosen $S$. Equation (3) now gives, for $m\ge0$,

$$c_m=\frac{R^2}{2}\rho^m\left[\frac1Q+(R^2-r^2)\frac{S+mQ}{Q^3}\right]=\rho^m(\bar g+m\beta),\qquad \beta=\frac{R^2(R^2-r^2)}{2Q^2}. \tag{4}$$

The part without $m$ is the mean. Using $Q^2=(R^2+r^2)^2-4r^2L^2$,

$$\bar g=\frac{R^2}{2Q^3}\left[Q^2+R^4-r^4\right]=\frac{R^2(R^4+R^2r^2-2r^2L^2)}{Q^3}. \tag{5}$$

Two limits show what this contains. For $L=0$ it becomes $R^4/(R^2+r^2)^2$, the fourth power of the cosine of the ray angle, and no azimuthal variation remains. For $r\ll R$, the numerator divided by $R^6$ is $1+r^2/R^2-2r^2L^2/R^4$, while $R^6/Q^3\approx1-3r^2/R^2+6r^2L^2/R^4$. Their product is

$$\bar g\approx1-\frac{2r^2}{R^2}\left(1-\frac{2L^2}{R^2}\right).$$

For an ideal orifice aimed at the centre, the leading nonuniformity thus vanishes at a tilt of $45^\circ$.

## The equal-azimuth scheme

Since $g$ is even, $c_{-m}=c_m$, and (1) becomes

$$E_N(\delta)=2\sum_{l\ge1}\rho^{lN}(\bar g+lN\beta)\cos(lN\delta). \tag{6}$$

Every coefficient is positive, so $\delta=0$ is the worst start. With $x=\rho^N$, the sums $\sum x^l=x/(1-x)$ and $\sum lx^l=x/(1-x)^2$ give

$$E_N(0)=2\left[\frac{\bar g\,x}{1-x}+\frac{N\beta\,x}{(1-x)^2}\right]\approx2\rho^N(\bar g+N\beta). \tag{7}$$

For the wafer edge, $S=42\,500$ and $D=12\,000$ mm², so $Q\approx40\,771$ mm² and

$$\rho=\frac{12\,000}{42\,500+40\,771}=0.1441,\qquad \bar g=0.9609,\qquad\beta=0.4512.$$

At $N=4$ the leading form is $2(0.1441)^4(0.961+1.805)=2.39\times10^{-3}$, which agrees with the error of the explicit sum. Eight azimuths leave $1.70\times10^{-6}$ and nine leave $2.7\times10^{-7}$, both in units of the centre flux. Nine therefore suffice for one part per million of the mean, where the $1/N^2$ assumption asked for about 580.

A smaller path is easier still: for $r\ll R$, $\rho\approx rL/R^2$. At $r=25$ mm it is $0.0743$, and six azimuths leave $1.3\times10^{-6}$.

Equation (6) also supplies an error estimate when the mean is unknown. Shifting the start by half a step, $\delta=\pi/N$, reverses the sign of the $l=1$ term. Half of $T_N(0)-T_N(\pi/N)$ therefore estimates $E_N(0)$, while the average of the two rules is $T_{2N}(0)$. Doubling $N$ squares the small factor $\rho^N$. The calculated errors at $N=4,8,16$ are $2.4\times10^{-3}$, $1.7\times10^{-6}$ and $5.7\times10^{-13}$.

## What must be smooth, and how smooth

The number $\rho$ has a geometrical meaning. The distance $d$ never vanishes at a real azimuth, but it does where $\cos\varphi=S/D=(\rho+1/\rho)/2$, that is, at $\varphi=\pm i\ln(1/\rho)$. Here this is $1.94$ rad from the real axis.

The same reasoning covers other periodic fluxes. Suppose $g$ is analytic in a strip containing $|\operatorname{Im}\varphi|\le b$, and let $M$ be the largest $|g|$ on the two lines $\operatorname{Im}\varphi=\pm b$. For $m>0$, move the integration path of $c_m$ to $\varphi=t-ib$; the vertical sides cancel by periodicity. The exponential becomes $e^{-imt}e^{-mb}$. For $m<0$ move the path upwards. Hence

$$|c_m|\le Me^{-b|m|},\qquad |E_N|\le2M\sum_{l\ge1}e^{-blN}=\frac{2M}{e^{bN}-1}. \tag{8}$$

With $b=1.5$ and $M=5.08$, the bound at $N=8$ is $6.2\times10^{-5}$, about 37 times the actual error. It guarantees the exponential but is not an estimate of the error.

Ordinary smoothness is not enough. The function with $c_m=e^{-\sqrt{|m|}}$ has derivatives of every order, because its harmonics decay faster than any power. Yet $E_N(0)\ge2e^{-\sqrt N}$, which eventually exceeds every law $Ce^{-bN}$ with $b>0$. Conversely, $c_N$ is itself a harmonic of $E_N(\delta)$, so $|c_N|$ cannot exceed the largest $|E_N|$ over all starts. Exponential convergence from every start therefore requires exponentially falling harmonics, that is, an analytic flux along the whole path. Absence of a shadow edge secures it when the beam law is itself analytic there.

**A lobed beam.** Replace $\cos\theta$ by $\cos^n\theta$ with $n>0$. The flux is then proportional to $(R^2-rL\cos\varphi)^n/d^{\,n+3}$. The numerator vanishes at $\cos\varphi=R^2/(rL)$, which exceeds $S/D$ by $(R^2-r^2)/(2rL)>0$, so the zero of $d$ remains the nearest singularity and $\rho$ is unchanged. Near it the flux behaves as $(d^2)^{-p}$ with $p=(n+3)/2$. The binomial series of such a power has coefficients growing as $m^{p-1}$, so the error follows $N^{(n+1)/2}\rho^N$ at large $N$. For $n=2.5$, explicit sums at $N=200$ and 201, with the power of $N$ divided out, give a factor $0.14408$ against $\rho=0.14411$.

**A cell lip.** Let the source disc of radius $a$ lie a depth $\ell$ below an equal circular mouth. Take first a wafer point whose distance from the cell axis is much larger than $a$. Seen from there, at angle $\theta$, the two discs look equally large and are displaced by $\ell\tan\theta$. Their common area consists of two circular segments, and its fraction of the disc is

$$W=\frac2\pi\left(\arccos q-q\sqrt{1-q^2}\right),\qquad q=\frac{\ell\tan\theta}{2a}.$$

For small $q$, $W\approx1-4q/\pi$, so $\tan\theta$ enters to the first power. The wafer point's distance from the cell axis is $r\sqrt{1-L^2\cos^2\varphi/R^2}$, and its distance along the axis from the orifice is $(R^2-rL\cos\varphi)/R$. Their ratio is $\tan\theta$. It is analytic at real azimuths, since $L<R$, but has branch points at $\cos\varphi=\pm R/L$. The corresponding decay factor is

$$\rho_{\rm lip}=\frac RL-\sqrt{\frac{R^2}{L^2}-1}=\frac{R-H}{L}=\frac13 .$$

This exceeds $0.144$, so it takes over at large $N$. Explicit sums near $N=200$ give $0.3333$, after removal of the factor $N^{-3/2}$ belonging to a square-root branch point. Convergence is slower but still exponential. In this limit, with $\ell/a=1/6$, the error rises by about 45% at $N=8$ ($2.5\times10^{-6}$ against $1.7\times10^{-6}$) and about 54-fold at $N=16$ ($3.1\times10^{-11}$ against $5.7\times10^{-13}$).

An orifice with $a=12$ mm is not that small beside the 40–50 mm between the edge path and the cell axis. Seen from the wafer, the source disc then looks slightly smaller than the mouth in front of it, so less of it is hidden. For $\ell=2$ mm this lowers the error at $N=16$ to roughly $10^{-11}$ and changes the decay factor to about $0.346$. On the edge path the convergence remains exponential. A path with $r$ between 12 and 15 mm is different: it crosses the distance $a$ from the cell axis, where the mouth begins to hide the source. The beam law is not analytic there, and the error, though already small, eventually falls only as a power of $N$.

## When a shadow edge cuts the path

Now let a blade fixed in the chamber hide the part of the wafer plane with $x>x_s$, where $x_s=40$ mm. The path at $r=25$ mm never reaches the shadow, and its errors are unchanged. The edge path is cut at $\pm\varphi_0$, with $\cos\varphi_0=x_s/r=0.8$ and $\varphi_0=36.87^\circ$. This angle equals the tilt only because of the chosen lengths.

Consider first a constant visible flux $A$, with $\delta=0$ and no sample on the edge. Let $\alpha=\varphi_0/2\pi$. The number of hidden samples is $2\lfloor N\alpha\rfloor+1$, while the hidden fraction of the turn is $2\alpha$. Therefore

$$E_N=A\left(1-\frac{2\lfloor N\alpha\rfloor+1}{N}\right)-A(1-2\alpha)=\frac AN\left(2\{N\alpha\}-1\right),$$

where braces denote the fractional part. For the real flux, take $A=g(\varphi_0)$. What remains, $g-g(\varphi_0)$ on the visible arc and zero in the shadow, is continuous with two corners. Its harmonics fall as $m^{-2}$, so by (1) it adds an error of order $N^{-2}$:

$$E_N(0)=\frac{g(\varphi_0)}N\left(2\{N\alpha\}-1\right)+O(N^{-2}). \tag{9}$$

The bracket varies irregularly between $-1$ and 1, so one value of $N$ may be lucky while the envelope falls as $1/N$. With $g(\varphi_0)=1.301$ and $\alpha=0.1024$, the leading term at $N=16$ is $0.0225$; the full error is $0.0219$. From $N=6$ to $N=9$ the error grows from $0.044$ to $0.125$, because $\{N\alpha\}$ rises from $0.61$ to $0.92$. Between $N=200$ and 1000 the largest $N|E_N|$ is $1.301$. An envelope of one part in a thousand of the shadowed mean, $0.6730$, requires $N\approx1.301/(0.6730\times10^{-3})\approx1930$.

More samples are a poor cure. The discontinuity can instead be kept out of the sampling: find the harmonics of the unshadowed flux, then integrate them over the visible arc. Since $\int_{\varphi_0}^{\pi}\cos m\varphi\,d\varphi=-\sin(m\varphi_0)/m$,

$$\bar g_{\rm vis}=\frac1\pi\int_{\varphi_0}^{\pi}g\,d\varphi=\bar g\left(1-\frac{\varphi_0}\pi\right)-\frac2\pi\sum_{m\ge1}\frac{c_m\sin m\varphi_0}{m}. \tag{10}$$

The terms fall exponentially again. From (4), $c_1,\ldots,c_4=0.20349,\ 0.03869,\ 0.00693,\ 0.00119$. The first part of (10) is $0.76406$, and these four terms subtract $0.09103$, leaving $0.6730$, the value found by direct integration. For another analytic beam law, the $c_m$ with $m$ well below $N/2$ follow from equal-azimuth averages of $g\cos m\varphi$.

A finite orifice blurs the edge. At the onset of shadow, a segment of small height $h$ is hidden from the source disc. Its chord is about $2\sqrt{2ah}$, so its area grows as $h^{3/2}$. The harmonics of such an onset scale as

$$\int t^{3/2}e^{-imt}\,dt\sim m^{-5/2},$$

as the substitution $t=u/m$ shows. The error envelope becomes $N^{-5/2}$, still not exponential. With the blade 20 mm above the wafer, the penumbra extends from $x=38.0$ to $41.8$ mm. The root-mean-square errors over $N=400$–799 and 1600–3199 give an exponent of $2.50$. On the edge path this penumbra spans about $7^\circ$, so the law can apply only when $N$ is well above 50. The 25 mm path is clear of the penumbra too.

## The model beside a real cell

The example resembles a gallium cell for molecular-beam growth of GaAs, with enough arsenic that gallium sets the rate. For gallium atoms of mass $m$ at pressure $p$ and temperature $T$, kinetic theory gives $\dot n=\pi a^2p/\sqrt{2\pi mk_{\rm B}T}$, so the centre flux $\dot nH/(\pi R^3)$ is $a^2Hp/(R^3\sqrt{2\pi mk_{\rm B}T})$. With $a=12$ mm and rough values of 1240 K and $2\times10^{-3}$ Torr in the cell, this is $6.9\times10^{14}$ atoms/(cm² s). GaAs holds four gallium atoms in a cube of side 0.565 nm, so the centre grows at $0.31$ nm/s (1.1 µm/h). In the ideal model the edge grows about 4% more slowly.

The ideal orifice is an assumption that matters here. The distant-point formula for $W$ says that the 2 mm lip lowers the edge-to-centre ratio by 2.5%, but this overstates the loss for so wide an orifice. Following straight rays through the lip gives 1.5% if atoms re-emitted by its wall are ignored, and about half of that if the hot wall re-emits them all diffusely. The nonuniformity itself is 3.9%. A lip twice as deep roughly doubles either loss, so the lip depth matters more than the choice between eight and nine azimuths. These figures are for a flat source parallel to the mouth; the melt in a tilted open cell has a level surface and needs its own calculation. The finite width of the orifice, without a lip, changes the ratio by only 0.03%.

The free path in the cell is about 90 mm, or 3.8 orifice diameters, so some atoms collide close to the orifice; the effect on the beam shape is not calculated. Background gas at $10^{-5}$ Torr would scatter roughly 5% of the atoms over 200 mm, which lowers the rate more directly than the uniformity. Re-evaporation at 850 K, estimated from liquid gallium, is about 0.3% of the arriving flux.

The rotation mean also assumes whole turns at constant speed and flux. At 10 rpm the centre gains 1.9 nm per turn, and an unfinished last turn misplaces at most 0.24 nm at the edge, 0.05% of a 500 nm layer. This physical error is not reduced by sampling more azimuths. The numerical output lists the errors for further values of $N$.

## Computed values

```
L, H, R = 120, 160, 200 mm
cell tilt from wafer normal = 36.87 deg
orifice radius, lip length = 12, 2 mm
edge path, inner path r = 50, 25 mm
rough cell: 1240 K, 2.0e-03 Torr
GaAs lattice constant used = 0.565 nm
centre Ga flux = 6.881e+14 atoms/(cm2 s)
centre growth rate = 0.3103 nm/s = 1.117 um/h
edge flux/centre, nearest = 1.4620
edge flux/centre, farthest = 0.6195
edge rotation mean/centre = 0.960882
edge mean growth rate = 0.2982 nm/s
edge rho = 0.144108, beta = 0.451196
strip half-width ln(1/rho) = 1.9372 rad
N | ideal error | strip bound | lip error | blade error (flux/centre)
 2 | 7.984e-02 | 5.33e-01 | 7.974e-02 | -3.633e-01
 3 | 1.392e-02 | 1.14e-01 | 1.414e-02 | -1.856e-01
 4 | 2.387e-03 | 2.53e-02 | 2.523e-03 | -7.526e-02
 6 | 6.571e-05 | 1.25e-03 | 7.693e-05 | 4.425e-02
 8 | 1.700e-06 | 6.25e-05 | 2.471e-06 | 1.051e-01
 9 | 2.692e-07 | 1.39e-05 | 4.438e-07 | 1.254e-01
12 | 1.023e-09 | 1.55e-07 | 5.230e-09 | -5.906e-02
16 | 5.660e-13 | 3.84e-10 | 3.079e-11 | 2.189e-02
strip bound uses b = 1.5 rad, M = 5.084
N for relative error below 1e-6 = 9
lobe exponent 2.5: measured factor = 0.144083
lip: measured, derived factor = 0.33331, 0.33333
blade shadow starts at x = 40 mm
inner path: rho = 0.07425, mean/centre = 0.990976
inner path with blade, error N=4, 6 = 1.789e-04, 1.313e-06
edge path cut at +/- 36.87 deg
flux/centre at cut = 1.3008
edge mean/centre with blade = 0.673036
largest N*|error|, N=200..1000 = 1.3009
N for blade envelope 1e-3 of mean = 1933
blade height, blade edge x = 20, 50 mm
penumbra from x = 38.01 to 41.79 mm
penumbra error exponent, measured = 2.501
finite orifice changes edge/centre by 0.026 %
largest emission angle on edge path = 14.48 deg
lip changes edge/centre by -2.484 %
rough collision diameters: Ga 0.4 nm, Ga-gas 0.5 nm
free path in cell = 90 mm, Knudsen no. = 3.76
rough background gas: 1e-05 Torr, 300 K
free path in gas = 3.96 m, scattered = 4.9 %
rough wafer T = 850 K, Ga vaporisation 2.8 eV
re-evaporated/arriving Ga = 0.25 %
rotation = 10 rpm, centre growth per turn = 1.862 nm
unfinished turn, largest error = 0.243 nm
same for 500 nm layer = 0.049 %
```
